# Flux exponent of irreversible island nucleation with logarithmic capture numbers: a numerical check

```python
"""Local flux exponent of irreversible island nucleation.

Result under test: with capture numbers sigma = c/L (islands) and
sigma1 = c1/L (adatoms), L = ln(1/N), the quasi-steady rate equation gives
    chi0 = d ln N / d ln F = L exp(3L) E1(3L)   at fixed coverage,
and 1/(3 + 1/L) is its lower bound, correct to first order in 1/L.
N: islands per site; F: flux (monolayer/s); D: diffusion constant in site
areas per second; R = D/F; theta: coverage; q: adatom/island density ratio.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import exp1


def chi_simple(L):
    return 1 / (3 + 1 / L)


def chi_integrated(L):
    return L * np.exp(3 * L) * exp1(3 * L)


def scaled_integral(L):
    """Integral of n^2/ln(1/n) from 0 to N, divided by N^3 (n = N t)."""
    return quad(lambda t: t * t / (L - np.log(t)), 0, 1,
                epsabs=1e-14, epsrel=1e-12, limit=200)[0]


def exponent_from_root(log_growth, L, h=0.01):
    """Solve log_growth(L') = log_growth(L) +- h and difference ln N."""
    base = log_growth(L)
    roots = [brentq(lambda x: log_growth(x) - base - s * h,
                    L - 0.1, L + 0.1, xtol=1e-13) for s in (1, -1)]
    return (roots[1] - roots[0]) / (2 * h)


def ode_log_density(R, theta, c, c1, coverage_capture=False):
    """Full adatom and island equations, integrated in ln(theta)."""
    def rhs(s, y):
        th, n1, n = np.exp(s), np.exp(y[0]), np.exp(y[1])
        sig1 = c1 / (-y[1])
        sig = c / (-s) if coverage_capture else c / (-y[1])
        gain = 1 - 2 * sig1 * R * n1**2 - sig * R * n1 * n
        return [th * gain / n1, th * sig1 * R * n1**2 / n]
    th0 = 1e-4 / np.sqrt(R)
    n0 = c1 * R * th0**3 / (3 * 45)
    sol = solve_ivp(rhs, (np.log(th0), np.log(theta)),
                    [np.log(th0), np.log(n0)], method="Radau",
                    rtol=1e-8, atol=1e-9)
    assert sol.success
    return sol.y[1, -1]


def ode_exponent(R, theta, c, c1, coverage_capture=False, h=0.1):
    up = ode_log_density(R * np.exp(-h), theta, c, c1, coverage_capture)
    down = ode_log_density(R * np.exp(h), theta, c, c1, coverage_capture)
    mid = ode_log_density(R, theta, c, c1, coverage_capture)
    return (up - down) / (2 * h), -mid


def solve_L(R, theta, c, c1):
    target = np.log(c1 * theta / (c * c * R))
    return brentq(lambda x: np.log(exp1(3 * x)) - target, 0.5, 60)


# Exponent from its definition, against the closed form and the bounds
for N in (1e-2, 1e-3, 1e-4, 1e-6, 1e-8):
    L = np.log(1 / N)
    assert abs(N**3 * scaled_integral(L) / exp1(3 * L) - 1) < 1e-9
    measured = exponent_from_root(
        lambda x: np.log(scaled_integral(x)) - 3 * x, L)
    assert abs(measured - chi_integrated(L)) < 2e-6
    assert chi_simple(L) < measured < (3 * L + 1) / (3 * (3 * L + 2))
    closure = exponent_from_root(lambda x: -3 * x - np.log(x), L)
    assert abs(closure - chi_simple(L)) < 2e-6
# Leading error of the simple formula, 1/(27 L^2), at very large L
L_big = 200.0
gap_ratio = (L_big * scaled_integral(L_big) - chi_simple(L_big)) * 27 * L_big**2
assert abs(gap_ratio - 1) < 0.02

# Benchmark: full rate equations near N = 1e-4
c = 4 * np.pi
theta = 0.1
N_ref = 1e-4
L_ref = np.log(1 / N_ref)
R_ref = theta / (c * exp1(3 * L_ref))
ode_results = []
for c1 in (c, c / 2):
    chi_ode, L_ode = ode_exponent(R_ref, theta, c, c1)
    q = L_ode * np.exp(2 * L_ode) / (c * R_ref)
    chi0 = chi_integrated(L_ode)
    predicted = chi0 / (1 + 4 * q * c1 / c)
    assert abs(chi_ode - predicted) < 0.15 * (chi0 - predicted)
    ode_results.append((chi_ode, L_ode, q, predicted))
# Other premise: island capture set by coverage, adatom capture by N
chi_mixed_ode, L_mixed = ode_exponent(R_ref, theta, c, c, True)
chi_mixed = (1 + 1 / (3 * L_mixed)) / 3
assert abs(chi_mixed_ode - chi_mixed) < 1e-3
assert chi_mixed_ode > 1 / 3 > ode_results[0][0]

# Growth example: rough values for a (100) metal surface with a strong dimer bond
cell_nm, E_hop, E_bond = 0.29, 0.45, 0.65
prefactor, T, flux, pressure_torr = 1e13, 400.0, 0.01, 1e-10
gas_T, gas_mass_u = 300.0, 28.0
kB = const.k / const.e


def growth_state(temp, F):
    hop = prefactor * np.exp(-E_hop / (kB * temp))
    ratio = hop / (4 * F)
    return hop, ratio, solve_L(ratio, theta, c, c)


def breakup_ratio(temp):
    hop, _, L = growth_state(temp, flux)
    return hop * np.exp(-E_bond / (kB * temp)) * np.exp(-L) / flux


hop, R, L = growth_state(T, flux)
N = np.exp(-L)
spacing = cell_nm / np.sqrt(N)
q_ex = L / (c * R * N**2)
chi_full, L_full = ode_exponent(R, theta, c, c)
L10 = growth_state(T, 10 * flux)[2]
rise = np.exp(L - L10)
rise_simple = 10**chi_simple(L)
assert abs(rise / rise_simple - 1) < 0.01
T_break = brentq(lambda t: np.log(breakup_ratio(t)), 300, 800)
extra_barrier = kB * T * np.log(1 / q_ex)
pressure = pressure_torr * const.torr
gas_flux = pressure / np.sqrt(
    2 * np.pi * gas_mass_u * const.atomic_mass * const.k * gas_T)
gas_per_island = gas_flux * (cell_nm * 1e-9)**2 * theta / flux / N

print("BENCHMARK, N = %.1e per site, coverage %.2f" % (N_ref, theta))
print("c = c1 = 4 pi = %.4f; L = %.4f" % (c, L_ref))
print("simple exponent 1/(3+1/L) = %.5f" % chi_simple(L_ref))
print("integrated exponent chi0 = %.5f" % chi_integrated(L_ref))
print("upper bound = %.5f" % ((3 * L_ref + 1) / (3 * (3 * L_ref + 2))))
print("chi0 minus simple = %.2e" % (chi_integrated(L_ref) - chi_simple(L_ref)))
print("D/F required = %.3e" % R_ref)
for name, row in zip(("c1=c", "c1=c/2"), ode_results):
    print("full equations %s: N = %.4e per site, q = %.2e"
          % (name, np.exp(-row[1]), row[2]))
    print("  exponent = %.5f; corrected formula = %.5f" % (row[0], row[3]))
print("coverage-controlled capture, same D/F: N = %.3e per site"
      % np.exp(-L_mixed))
print("  full exponent = %.5f; formula = %.5f" % (chi_mixed_ode, chi_mixed))
print("error coefficient ratio at L=%.0f: %.4f" % (L_big, gap_ratio))
print("TABLE: N per site, L, simple, integrated")
for n in (1e-2, 1e-3, 1e-4, 1e-6, 1e-8):
    x = np.log(1 / n)
    print("  %.0e  %.3f  %.5f  %.5f" % (n, x, chi_simple(x), chi_integrated(x)))
print("GROWTH EXAMPLE (rough model values)")
print("cell = %.2f nm; hop barrier = %.2f eV; dimer bond = %.2f eV"
      % (cell_nm, E_hop, E_bond))
print("prefactor = %.0e 1/s; T = %.0f K; flux = %.3f monolayer/s"
      % (prefactor, T, flux))
print("coverage = %.2f; deposition time = %.1f s" % (theta, theta / flux))
print("hop rate = %.3e 1/s; D/F = %.3e" % (hop, R))
print("N = %.3e per site; L = %.3f" % (N, L))
print("island spacing = %.2f nm = %.1f angstrom" % (spacing, 10 * spacing))
print("exponent: simple %.5f, integrated %.5f"
      % (chi_simple(L), chi_integrated(L)))
print("tenfold flux: N rises by %.4f (integrated law)" % rise)
print("  by %.4f (simple exponent), by %.4f (exponent 1/3)"
      % (rise_simple, 10**(1 / 3)))
print("NEGLECTED EFFECTS IN THE GROWTH EXAMPLE")
print("full equations: N = %.3e per site, exponent = %.5f"
      % (np.exp(-L_full), chi_full))
print("coverage-capture formula at integrated-law L, no nucleation loss = %.5f" % ((1 + 1 / (3 * L)) / 3))
print("dimer break-up rate / growth rate = %.2e" % breakup_ratio(T))
print("temperature where these rates match = %.0f K" % T_break)
print("adatom/island density ratio q = %.2e" % q_ex)
print("extra dimer barrier at equal loss rates = %.3f eV" % extra_barrier)
print("residual gas: %.0e Torr, mass %.0f u, %.0f K"
      % (pressure_torr, gas_mass_u, gas_T))
print("gas arrivals per island during growth = %.2f" % gas_per_island)
print("island diameter / spacing = %.3f" % np.sqrt(4 * theta / np.pi))
print("mean fraction of flux landing on islands = %.3f" % (theta / 2))
print("success")
```

It prints:

```
BENCHMARK, N = 1.0e-04 per site, coverage 0.10
c = c1 = 4 pi = 12.5664; L = 9.2103
simple exponent 1/(3+1/L) = 0.32169
integrated exponent chi0 = 0.32206
upper bound = 0.32208
chi0 minus simple = 3.69e-04
D/F required = 2.276e+11
full equations c1=c: N = 9.9874e-05 per site, q = 3.23e-04
  exponent = 0.32166; corrected formula = 0.32165
full equations c1=c/2: N = 7.9905e-05 per site, q = 5.17e-04
  exponent = 0.32199; corrected formula = 0.32198
coverage-controlled capture, same D/F: N = 4.947e-05 per site
  full exponent = 0.34378; formula = 0.34454
error coefficient ratio at L=200: 0.9917
TABLE: N per site, L, simple, integrated
  1e-02  4.605  0.31083  0.31210
  1e-03  6.908  0.31799  0.31861
  1e-04  9.210  0.32169  0.32206
  1e-06  13.816  0.32548  0.32565
  1e-08  18.421  0.32741  0.32751
GROWTH EXAMPLE (rough model values)
cell = 0.29 nm; hop barrier = 0.45 eV; dimer bond = 0.65 eV
prefactor = 1e+13 1/s; T = 400 K; flux = 0.010 monolayer/s
coverage = 0.10; deposition time = 10.0 s
hop rate = 2.139e+07 1/s; D/F = 5.348e+08
N = 6.971e-04 per site; L = 7.269
island spacing = 10.98 nm = 109.8 angstrom
exponent: simple 0.31872, integrated 0.31929
tenfold flux: N rises by 2.0825 (integrated law)
  by 2.0831 (simple exponent), by 2.1544 (exponent 1/3)
NEGLECTED EFFECTS IN THE GROWTH EXAMPLE
full equations: N = 6.912e-04 per site, exponent = 0.31665
coverage-capture formula at integrated-law L, no nucleation loss = 0.34862
dimer break-up rate / growth rate = 9.64e-03
temperature where these rates match = 480 K
adatom/island density ratio q = 2.23e-03
extra dimer barrier at equal loss rates = 0.211 eV
residual gas: 1e-10 Torr, mass 28 u, 300 K
gas arrivals per island during growth = 0.46
island diameter / spacing = 0.357
mean fraction of flux landing on islands = 0.050
success
```
